# Positronium in a spherical pore: the shell probability and its lifetime: test program

```python
"""Positronium (Ps) in an infinite spherical well of radius R0 = R + D.
Result under test: the ground-state probability of the shell R < r < R0 is
    P = D/(R+D) + sin(2 pi R/(R+D))/(2 pi).
R: pore radius, D: electron-layer thickness, M = 2 m_e: Ps mass.
Lengths are in nm, energies in eV, rates in 1/ns, unless stated otherwise.
The annihilation rate is the local rate averaged over the Ps density.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, eigvals
from scipy.optimize import brentq
from scipy.special import spherical_jn, j0, jn_zeros

pi = np.pi
mass = 2 * sc.m_e
kinetic = sc.hbar**2 / (2 * mass) / sc.e * 1e18       # eV nm^2
hbar_ev_ns = sc.hbar / sc.e * 1e9                    # eV ns
alpha = sc.fine_structure
bohr = sc.physical_constants["Bohr radius"][0]
r_classical = sc.physical_constants["classical electron radius"][0]

# Lowest-order free annihilation rates: singlet, triplet, spin average
unit_rate = sc.m_e * sc.c**2 / sc.hbar * 1e-9
rate_s = alpha**5 * unit_rate / 2
rate_t = 2 * (pi**2 - 9) / (9 * pi) * alpha**6 * unit_rate
rate_a = (rate_s + 3 * rate_t) / 4


def shell_formula(R, D):
    return D / (R + D) + np.sin(2 * pi * R / (R + D)) / (2 * pi)


def density_integral(a, b, R0):
    """Integral of 4 pi r^2 |psi|^2 for the normalized ground state."""
    def integrand(r):
        psi = np.sin(pi * r / R0) / (r * np.sqrt(2 * pi * R0))
        return 4 * pi * r**2 * psi**2
    return quad(integrand, a, b, epsabs=1e-13, epsrel=1e-11)[0]


def lowest_states(potential, h, count=1):
    """Finite differences with zero boundary values at both ends."""
    diag = 2 * kinetic / h**2 + potential
    off = np.full(len(potential) - 1, -kinetic / h**2)
    return eigh_tridiagonal(diag, off, select="i",
                            select_range=(0, count - 1))


def probability_beyond(vector, node):
    """Trapezoidal probability beyond a grid node; entry 0 is node 1."""
    weight = vector**2 / np.sum(vector**2)
    return 0.5 * weight[node - 1] + np.sum(weight[node:])


def total_rate(P):
    return rate_a * P + rate_t * (1 - P)


R, D, T = 0.80, 0.166, 300.0
R0 = R + D
P = shell_formula(R, D)
E = kinetic * (pi / R0)**2
rate = total_rate(P)
tau = 1 / rate

# Ground state and shell probability by diagonalization
n_grid = 1000
h = R0 / n_grid
r = h * np.arange(1, n_grid)
energy, vec = lowest_states(np.zeros(n_grid - 1), h)
assert abs(energy[0] / E - 1) < 1e-5
fd_error = 0.0
for node in (100, 250, 500, 828, 950):
    numerical = probability_beyond(vec[:, 0], node)
    error = abs(numerical - shell_formula(node * h, R0 - node * h))
    fd_error = max(fd_error, error)
assert fd_error < 2e-6      # second-order grid error

# Normalization and shell integral by quadrature
assert abs(density_integral(0, R0, R0) - 1) < 1e-10
P_quad = density_integral(R, R0, R0)
assert abs(P_quad - P) < 1e-10

# Limits, thin-shell law and monotonic dependence on pore radius
assert abs(shell_formula(1e-9, D) - 1) < 1e-7
thin = density_integral(0.98, 1.0, 1.0)
assert abs(thin / (2 * pi**2 / 3 * 0.02**3) - 1) < 1e-3
P_cubic = 2 * pi**2 / 3 * (D / R0)**3
step = 1e-3
slope = -D / R0**2 * (1 - np.cos(2 * pi * R / R0))
slope_fd = (density_integral(R + step, R0 + step, R0 + step)
            - density_integral(R - step, R0 - step, R0 - step)) / (2 * step)
assert slope < 0 and abs(slope_fd / slope - 1) < 1e-4

# Singlet rate from cross-section times speed and contact density
contact = 1 / (8 * pi * bohr**3)
rate_contact = 4 * pi * r_classical**2 * sc.c * contact * 1e-9
assert abs(rate_contact / rate_s - 1) < 1e-6

# Density-averaged rate from a complex potential; rates are scaled up
# by 1000 for numerical resolution but remain small on the level scale
n_c, node_c, scale = 483, 400, 1000.0
h_c = R0 / n_c
local = np.full(n_c - 1, rate_t)
local[node_c:] = rate_a
local[node_c - 1] = (rate_a + rate_t) / 2
matrix = np.diag(2 * kinetic / h_c**2
                 - 0.5j * hbar_ev_ns * scale * local)
matrix += np.diag(np.full(n_c - 2, -kinetic / h_c**2), 1)
matrix += np.diag(np.full(n_c - 2, -kinetic / h_c**2), -1)
values = eigvals(matrix)
lowest = values[np.argmin(values.real)]
rate_complex = -2 * lowest.imag / hbar_ev_ns / scale
assert abs(rate_complex / rate - 1) < 3e-4

# Excited levels and thermal average over the infinite-well states
kT = sc.k * T / sc.e
scan = np.linspace(0.5, 13, 1000)
levels = []
for ell in range(10):
    f = spherical_jn(ell, scan)
    for i in np.where(f[:-1] * f[1:] < 0)[0]:
        z = brentq(lambda x: spherical_jn(ell, x), scan[i], scan[i + 1])
        dens = lambda x: (x * spherical_jn(ell, x))**2
        outer = quad(dens, z * R / R0, z)[0]
        levels.append((kinetic * (z / R0)**2, ell,
                       outer / quad(dens, 0, z)[0]))
levels.sort()
assert levels[0][1] == 0 and levels[1][1] == 1
for ell in (1, 2):
    e_fd = lowest_states(kinetic * ell * (ell + 1) / r**2, h)[0][0]
    e_bessel = min(x[0] for x in levels if x[1] == ell)
    assert e_fd > E and abs(e_fd / e_bessel - 1) < 1e-4
gap = levels[1][0] - levels[0][0]
boltz = np.array([(2 * l + 1) * np.exp(-(en - E) / kT)
                  for en, l, p in levels])
boltz /= boltz.sum()
P_thermal = np.dot(boltz, [x[2] for x in levels])
excited = 1 - boltz[0]

# Long cylinder with the same pore radius and layer thickness
zero = jn_zeros(0, 1)[0]
cyl = lambda x: x * j0(zero * x / R0)**2
P_cyl = quad(cyl, R, R0)[0] / quad(cyl, 0, R0)[0]


def finite_well(U):
    """Energy, outside probability and decay constant; well radius R."""
    k0 = np.sqrt(U / kinetic)
    decay = lambda k: np.sqrt(max(k0**2 - k**2, 0.0))
    k = brentq(lambda q: q * np.cos(q * R) + decay(q) * np.sin(q * R),
               pi / (2 * R), min(pi / R, k0))
    kap = decay(k)
    outside = np.sin(k * R)**2 / (2 * kap)
    inside = R / 2 - np.sin(2 * k * R) / (4 * k)
    return kinetic * k**2, outside / (inside + outside), kap


U_match = brentq(lambda U: finite_well(U)[1] - P, 0.4, 20)
E_match, P_match, kappa = finite_well(U_match)
h_f, node_f = 0.002, 400
V = np.zeros(1899)
V[node_f:] = U_match
V[node_f - 1] = U_match / 2
e_f, v_f = lowest_states(V, h_f)
assert abs(e_f[0] / E_match - 1) < 1e-3
assert abs(probability_beyond(v_f[:, 0], node_f) - P) < 1e-4

# Tunnel splitting of two equal one-dimensional wells decays as exp(-kw)
h_d, splittings = 0.004, []
for wall_nodes in (150, 225):
    pad, well = np.full(375, U_match), np.zeros(400)
    V = np.concatenate([pad, well, np.full(wall_nodes, U_match), well, pad])
    e_d = lowest_states(V, h_d, 2)[0]
    splittings.append(e_d[1] - e_d[0])
kappa_d = np.sqrt((U_match - e_d.mean()) / kinetic)
decay_fit = np.log(splittings[0] / splittings[1]) / (75 * h_d)
assert abs(decay_fit / kappa_d - 1) < 0.02   # finite-wall corrections

# Semiclassical transfer estimates for a one-dimensional plane wall, with
# energy and decay constant from the matched finite well. Two spherical
# pores couple far more weakly: about 0.004 meV at 1 nm, with critical
# walls of about 0.6 nm (incoherent) and 1.6 nm (resonant).
# The detuning is that of the infinite well; the matched finite well
# gives about 3.6 meV.
speed = np.sqrt(2 * E_match * sc.e / mass)           # m/s = nm/ns
attempt = speed / (2 * R)
wall_hop = np.log(attempt / rate) / (2 * kappa)
wall_res = np.log(attempt / rate) / kappa
coupling = hbar_ev_ns * attempt * np.exp(-kappa * 1.0)
detuning = E - kinetic * (pi / (1.01 * R + D))**2


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Pore radius R", R, "nm", ".3f")
show("Layer thickness D", D, "nm", ".3f")
show("Well radius R+D", R0, "nm", ".3f")
show("Temperature", T, "K", ".0f")
show("First term D/(R+D)", D / R0, "", ".5f")
show("Sine term", np.sin(2 * pi * R / R0) / (2 * pi), "", ".5f")
show("Shell probability P, formula", P, "", ".6f")
show("Shell probability P, quadrature", P_quad, "", ".6f")
show("Largest diagonalization error in P", fd_error, "", ".1e")
show("Thin-shell cubic estimate of P", P_cubic, "", ".5f")
show("Shell volume fraction", 1 - (R / R0)**3)
show("Slope dP/dR", slope, "1/nm")
show("Ground-state energy", E, "eV")
show("Singlet annihilation rate", rate_s, "1/ns")
show("Triplet annihilation rate", rate_t, "1/ns", ".6f")
show("Spin-averaged rate", rate_a, "1/ns")
show("Shell contribution to rate", rate_a * P, "1/ns", ".5f")
show("Void contribution to rate", rate_t * (1 - P), "1/ns", ".5f")
show("Total ortho-Ps rate", rate, "1/ns", ".5f")
show("Rate from complex potential", rate_complex, "1/ns", ".5f")
show("Ortho-Ps lifetime", tau, "ns", ".2f")
for radius in (0.70, 0.90):
    p_here = shell_formula(radius, D)
    show(f"P at R = {radius:.2f} nm", p_here, "", ".5f")
    show(f"Lifetime at R = {radius:.2f} nm", 1 / total_rate(p_here),
         "ns", ".2f")
show("Thermal energy kT", kT, "eV", ".5f")
show("Gap to first excited level", gap, "eV")
show("Thermal excited population", excited, "", ".2e")
show("Thermally averaged P", P_thermal, "", ".6f")
show("Lifetime with thermal average", 1 / total_rate(P_thermal), "ns", ".2f")
show("P for long cylinder", P_cyl, "", ".5f")
show("Lifetime for long cylinder", 1 / total_rate(P_cyl), "ns", ".2f")
show("Finite-well depth giving same P", U_match, "eV", ".3f")
show("Energy in that finite well", E_match, "eV")
for depth in (1.0, 3.0):
    p_here = finite_well(depth)[1]
    show(f"Outside probability, depth {depth:.0f} eV", p_here, "", ".5f")
    show(f"Lifetime, depth {depth:.0f} eV", 1 / total_rate(p_here),
         "ns", ".2f")
show("Mean electron-positron separation", 3 * bohr * 1e9, "nm", ".3f")
show("Wall decay constant", kappa, "1/nm", ".2f")
show("Attempt rate", attempt, "1/ns", ".2e")
show("Critical plane wall, incoherent hopping", wall_hop, "nm", ".2f")
show("Critical plane wall, resonant wells", wall_res, "nm", ".2f")
show("Resonant coupling, 1 nm plane wall", coupling * 1e3, "meV", ".3f")
show("Infinite-well detuning for 1% larger R", detuning * 1e3, "meV", ".2f")
print("checks complete")
```

Output:

```
Pore radius R: 0.800 nm
Layer thickness D: 0.166 nm
Well radius R+D: 0.966 nm
Temperature: 300 K
First term D/(R+D): 0.17184
Sine term: -0.14035
Shell probability P, formula: 0.031496
Shell probability P, quadrature: 0.031496
Largest diagonalization error in P: 5.2e-07
Thin-shell cubic estimate of P: 0.03339
Shell volume fraction: 0.4320
Slope dP/dR: -0.0940 1/nm
Ground-state energy: 0.2015 eV
Singlet annihilation rate: 8.0325 1/ns
Triplet annihilation rate: 0.007211 1/ns
Spin-averaged rate: 2.0135 1/ns
Shell contribution to rate: 0.06342 1/ns
Void contribution to rate: 0.00698 1/ns
Total ortho-Ps rate: 0.07040 1/ns
Rate from complex potential: 0.07041 1/ns
Ortho-Ps lifetime: 14.20 ns
P at R = 0.70 nm: 0.04310
Lifetime at R = 0.70 nm: 10.68 ns
P at R = 0.90 nm: 0.02368
Lifetime at R = 0.90 nm: 18.27 ns
Thermal energy kT: 0.02585 eV
Gap to first excited level: 0.2107 eV
Thermal excited population: 8.65e-04
Thermally averaged P: 0.031522
Lifetime with thermal average: 14.19 ns
P for long cylinder: 0.01887
Lifetime for long cylinder: 22.18 ns
Finite-well depth giving same P: 1.067 eV
Energy in that finite well: 0.2134 eV
Outside probability, depth 1 eV: 0.03436
Lifetime, depth 1 eV: 13.13 ns
Outside probability, depth 3 eV: 0.00760
Lifetime, depth 3 eV: 44.51 ns
Mean electron-positron separation: 0.159 nm
Wall decay constant: 6.69 1/nm
Attempt rate: 1.21e+05 1/ns
Critical plane wall, incoherent hopping: 1.07 nm
Critical plane wall, resonant wells: 2.15 nm
Resonant coupling, 1 nm plane wall: 0.099 meV
Infinite-well detuning for 1% larger R: 3.30 meV
checks complete
```
